# Statistical error of a thermal conductivity from cepstral analysis: verification in Python

```python
"""
Result under test: if P cepstral coefficients (zeroth included) are kept from
N samples of one nearly Gaussian heat-flux component, with P much smaller than
N, the logarithm of the estimated Green-Kubo thermal conductivity has, to a good
approximation, the standard deviation
    s = sqrt( (pi^2/6) * (4 P - 2) / N ),
which is 0.057 for P = 50, N = 100000: a relative standard error of 5.7 percent.

Symbols: S = two-sided flux spectrum, kappa = V S(0) / (2 kB T^2),
V = cell volume, T = temperature, tau = flux correlation time,
dt = sampling interval, a = exp(-dt/tau) = correlation of adjacent samples.
The estimator is gamma + C_0 + 2 (C_1 + ... + C_{P-1}), with C_n the cosine
coefficients of the log-periodogram and gamma Euler's constant.
"""
import numpy as np
from scipy import constants, fft, integrate, signal, special

N, P = 100000, 50
var_log = np.pi**2 / 6


def log_error(kept, samples=N, variance=var_log):
    return np.sqrt(variance * (4 * kept - 2) / samples)


s = log_error(P)

# Logarithm of a mean of m unit exponentials: moments by quadrature.
# The integration variable is y = ln(sum), which removes the log singularity.


def log_moments(m):
    def density(y):
        return np.exp(m * y - np.exp(y) - special.gammaln(m))
    mean = integrate.quad(lambda y: y * density(y), -45, 6, limit=300)[0]
    var = integrate.quad(lambda y: (y - mean)**2 * density(y),
                         -45, 6, limit=300)[0]
    return mean - np.log(m), var


mean_one, var_one = log_moments(1)
mean_three, var_three = log_moments(3)
assert abs(mean_one + np.euler_gamma) < 1e-7
assert abs(var_one - var_log) < 1e-7
assert abs(var_three - (var_log - 1.25)) < 1e-7

# The two real bins contain the square of one standard normal variable.


def normal_density(y):
    # density of y = ln(z^2), z standard normal
    return np.exp(0.5 * y - 0.5 * np.exp(y)) / np.sqrt(2 * np.pi)


mean_real = integrate.quad(lambda y: y * normal_density(y),
                           -80, 6, limit=400)[0]
var_real = integrate.quad(lambda y: (y - mean_real)**2 * normal_density(y),
                          -80, 6, limit=400)[0]
assert abs(mean_real + np.euler_gamma + np.log(2)) < 1e-7
assert abs(var_real - np.pi**2 / 2) < 1e-6

# Weights of the log-periodogram ordinates, from the explicit cosine sum.
theta = 2 * np.pi * np.arange(N // 2 + 1) / N
kernel = np.ones_like(theta)
for n in range(1, P):
    kernel += 2 * np.cos(n * theta)
w = kernel / N
w_inner, w_edges = w[1:-1], w[[0, -1]]
sum_w = 2 * w_inner.sum() + w_edges.sum()
sum_w2 = 2 * np.sum(w_inner**2) + np.sum(w_edges**2)
assert abs(sum_w - 1) < 1e-10
assert abs(sum_w2 - (2 * P - 1) / N) < 1e-12

# Variance summed over independent ordinates, real bins included.
var_sum = var_one * np.sum((2 * w_inner)**2) + var_real * np.sum(w_edges**2)
var_closed = s**2 + var_log * ((2 * P - 1)**2 + 1) / N**2
assert abs(var_sum / var_closed - 1) < 1e-6
edge_bias = (mean_real - mean_one) * w_edges.sum()

# Exact moments of kappa_estimate/kappa for Gaussian white noise.


def white_moment(m):
    inner = special.gammaln(1 + 2 * m * w_inner).sum()
    edges = np.sum(m * w_edges * np.log(2)
                   + special.gammaln(0.5 + m * w_edges)
                   - special.gammaln(0.5))
    return np.exp(m * np.euler_gamma + inner + edges)


white_mean = white_moment(1)
white_sd = np.sqrt(white_moment(2) - white_mean**2)
assert abs(white_sd / s - 1) < 0.01   # corrections are of relative order s^2

# Model liquid: round inputs in the rough regime of carbon tetrachloride.
kappa_in = 0.10                       # W/(m K)
T = 300.0                             # K
V = 64e-27                            # m^3
tau = 100e-15                         # s
dt = 10e-15                           # s
sound_speed = 1000.0                  # m/s, rough
kB, hbar = constants.k, constants.hbar
a = np.exp(-dt / tau)
flux_rms = np.sqrt(kappa_in * kB * T**2 / (V * tau))
to_kappa = V / (2 * kB * T**2)

# Green-Kubo integral by quadrature returns the input conductivity.
integral = integrate.quad(lambda x: np.exp(-x), 0, np.inf)[0] * tau
kappa_gk = V / (kB * T**2) * flux_rms**2 * integral
assert abs(kappa_gk / kappa_in - 1) < 1e-8

# Spectrum of the sampled flux, and its zero-frequency value by explicit sum.
lags = np.arange(1, 2000)
S0 = dt * flux_rms**2 * (1 + 2 * np.sum(a**lags))
spectrum = dt * flux_rms**2 * (1 - a**2) / np.abs(1 - a * np.exp(-1j * theta))**2
assert abs(spectrum[0] / S0 - 1) < 1e-10
kappa_sampled = to_kappa * S0
sampling_bias = kappa_sampled / kappa_in - 1
leakage = 2 * np.sum(lags * a**lags) / N / (1 + 2 * np.sum(a**lags))

# Truncation: noise-free cepstrum against the series a^n/n.
clean = fft.irfft(np.log(spectrum), n=N)


def truncation(kept):
    direct = clean[0] + 2 * clean[1:kept].sum() - np.log(S0)
    n_tail = np.arange(kept, 3000)
    series = -2 * np.sum(a**n_tail / n_tail)
    assert abs(direct - series) < 1e-9
    return direct


trunc = {kept: truncation(kept) for kept in (40, 50, 60)}

# Full analysis of synthetic trajectories.
rng = np.random.default_rng(20240)


def estimate_log_S0(gaussian=True):
    if gaussian:
        noise = rng.standard_normal(N)
    else:
        noise = rng.standard_exponential(N) - 1
    noise[1:] *= np.sqrt(1 - a**2)
    flux = flux_rms * signal.lfilter([1.0], [1.0, -a], noise)
    amplitude = fft.rfft(flux)
    periodogram = dt / N * (amplitude.real**2 + amplitude.imag**2)
    cepstrum = fft.irfft(np.log(periodogram), n=N)
    return np.euler_gamma + cepstrum[0] + 2 * cepstrum[1:P].sum()


runs, runs_ng = 1000, 300
logs = np.array([estimate_log_S0() for _ in range(runs)])
logs_ng = np.array([estimate_log_S0(False) for _ in range(runs_ng)])
deviation = logs - np.log(S0)
kappas = to_kappa * np.exp(logs)
mc_log_sd = deviation.std(ddof=1)
mc_rel_sd = kappas.std(ddof=1) / kappa_sampled
mc_ng_sd = logs_ng.std(ddof=1)
mc_bias = deviation.mean()
predicted_bias = trunc[P] + edge_bias
coverage = np.mean(np.abs(deviation) < s)
normal_coverage = special.erf(1 / np.sqrt(2))

# Tolerances are four standard errors of the finite number of trajectories.
assert abs(mc_log_sd / s - 1) < 4 / np.sqrt(2 * runs)
assert abs(mc_rel_sd / s - 1) < 4 / np.sqrt(2 * runs)
assert abs(mc_ng_sd / s - 1) < 4 / np.sqrt(2 * runs_ng)
assert abs(mc_bias - predicted_bias) < 4 * s / np.sqrt(runs)
assert abs(coverage - normal_coverage) < 4 * np.sqrt(
    normal_coverage * (1 - normal_coverage) / runs)

# Gauges of neglected physics.
x = hbar / (tau * kB * T)
quantum_deficit = 1 - (x / 2 / np.sinh(x / 2))**2
crossing = V**(1 / 3) / sound_speed

s_three = log_error(P, variance=var_three)
assert s_three < s / np.sqrt(3)
assert round(100 * s, 1) == 5.7

print(f"samples N: {N}; coefficients P: {P}")
print(f"mean of log ordinate: {mean_one:.6f}")
print(f"variance of log ordinate: {var_one:.6f}")
print(f"sum of squared weights: {sum_w2:.6f}")
print(f"(4P-2)/N: {(4*P-2)/N:.6f}")
print(f"variance of ln kappa, formula: {s**2:.6f}")
print(f"variance with real bins: {var_sum:.6f}")
print(f"standard error s: {100*s:.3f} %")
print(f"mirror pairs wrongly independent: {100*s/np.sqrt(2):.2f} %")
print(f"50 kept besides the zeroth: {100*log_error(P+1):.3f} %")
print(f"white noise, exact relative sd: {100*white_sd:.3f} %")
print(f"white noise, exact mean bias: {100*(white_mean-1):.3f} %")
print(f"three components, variance of log: {var_three:.6f}")
print(f"three periodograms averaged: {100*s_three:.2f} %")
print(f"three log estimates averaged: {100*s/np.sqrt(3):.2f} %")
print(f"input conductivity: {kappa_in:.3f} W/(m K)")
print(f"temperature: {T:.0f} K; volume: {V*1e27:.0f} nm^3")
print(f"correlation time: {tau*1e15:.0f} fs")
print(f"sampling interval: {dt*1e15:.0f} fs")
print(f"run length: {N*dt*1e9:.2f} ns")
print(f"rms flux: {flux_rms*1e-9:.3f} GW/m^2")
print(f"adjacent-sample correlation a: {a:.5f}")
print(f"conductivity of sampled model: {kappa_sampled:.5f} W/(m K)")
print(f"first run, conductivity: {kappas[0]:.4f} W/(m K)")
print(f"first run, error bar: {kappas[0]*s:.4f} W/(m K)")
print(f"Gaussian runs: {runs}; non-Gaussian runs: {runs_ng}")
print(f"simulated sd of ln kappa: {100*mc_log_sd:.2f} %")
print(f"simulated relative sd of kappa: {100*mc_rel_sd:.2f} %")
print(f"non-Gaussian sd of ln kappa: {100*mc_ng_sd:.2f} %")
print(f"simulated mean log bias: {100*mc_bias:.2f} %")
print(f"its standard error: {100*s/np.sqrt(runs):.2f} %")
print(f"predicted mean log bias: {100*predicted_bias:.2f} %")
print(f"runs within one s: {100*coverage:.1f} %")
print(f"normal law within one s: {100*normal_coverage:.1f} %")
for kept in (40, 50, 60):
    print(f"P={kept}: s {100*log_error(kept):.2f} %, "
          f"truncation {100*trunc[kept]:.3f} %")
print(f"real-bin log bias: {100*edge_bias:.3f} %")
print(f"finite sampling bias: {100*sampling_bias:.3f} %")
print(f"leakage deficit at zero frequency: {100*leakage:.3f} %")
print(f"quantum heat-capacity deficit: {100*quantum_deficit:.2f} %")
print(f"rough sound speed: {sound_speed:.0f} m/s")
print(f"sound crossing time: {crossing*1e12:.1f} ps")
print(f"crossing time / correlation time: {crossing/tau:.0f}")
print("all tests passed")
```

It prints:

```
samples N: 100000; coefficients P: 50
mean of log ordinate: -0.577216
variance of log ordinate: 1.644934
sum of squared weights: 0.000990
(4P-2)/N: 0.001980
variance of ln kappa, formula: 0.003257
variance with real bins: 0.003259
standard error s: 5.707 %
mirror pairs wrongly independent: 4.04 %
50 kept besides the zeroth: 5.764 %
white noise, exact relative sd: 5.712 %
white noise, exact mean bias: 0.095 %
three components, variance of log: 0.394934
three periodograms averaged: 2.80 %
three log estimates averaged: 3.29 %
input conductivity: 0.100 W/(m K)
temperature: 300 K; volume: 64 nm^3
correlation time: 100 fs
sampling interval: 10 fs
run length: 1.00 ns
rms flux: 4.406 GW/m^2
adjacent-sample correlation a: 0.90484
conductivity of sampled model: 0.10008 W/(m K)
first run, conductivity: 0.1013 W/(m K)
first run, error bar: 0.0058 W/(m K)
Gaussian runs: 1000; non-Gaussian runs: 300
simulated sd of ln kappa: 5.69 %
simulated relative sd of kappa: 5.68 %
non-Gaussian sd of ln kappa: 5.40 %
simulated mean log bias: -0.44 %
its standard error: 0.18 %
predicted mean log bias: -0.31 %
runs within one s: 68.4 %
normal law within one s: 68.3 %
P=40: s 5.10 %, truncation -0.803 %
P=50: s 5.71 %, truncation -0.243 %
P=60: s 6.26 %, truncation -0.076 %
real-bin log bias: -0.068 %
finite sampling bias: 0.083 %
leakage deficit at zero frequency: 0.010 %
quantum heat-capacity deficit: 0.54 %
rough sound speed: 1000 m/s
sound crossing time: 4.0 ps
crossing time / correlation time: 40
all tests passed
```
